**NV-centre field and polar angle from two resonance frequencies**

For a spin-1 NV centre with zero-field parameters D and E, the gaps n1 ≤ n2 from the lowest level give b² = (n1² + n2² − n1·n2 − D²)/3 − E², where b = γB and γ = gμ_B/h. For E = 0, factorised formulas also give the polar angle θ between the field and the NV axis. The program asserts the characteristic polynomial symbolically from the spin matrices and compares the field and angle formulas with diagonalization for 400 random parameter sets. It also asserts agreement with a numerical inversion of the eigenvalue problem, including the angles found at two azimuths when E is not zero. For lines at 2700 and 3080 MHz with D = 2870 MHz, the output shows B = 9.73 mT for E = 5 MHz, and B = 9.74 mT with θ = 45.8° for E = 0. Further output sizes the effects of line-reading errors, warming, the g factor, neglected E and nitrogen-14 coupling. The last case shows that an unsigned frequency beyond the aligned level crossing turns a field of 120 mT into an inferred 108.6 mT.

## Numerical verification

```python
# Result under test: for a spin-1 NV centre with
#   H = D (Sz^2 - 2/3) + E (Sx^2 - Sy^2) + b.S      (all in MHz, b = gamma*B)
# the gaps n1 <= n2 from the lowest level to the other two give
#   b^2 = (n1^2 + n2^2 - n1 n2 - D^2)/3 - E^2       for any field direction,
# and for E = 0 also the polar angle theta between B and the NV axis:
#   sin^2 = (n1+n2-2D)(2D+2n1-n2)(2D+2n2-n1)/(27 D b^2)
#   cos^2 = (D+n1+n2)(D+n2-2n1)(2n2-n1-D)/(27 D b^2)
# phi is the azimuth of B; gamma = g mu_B/h is in MHz/mT.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import root

r = 1 / np.sqrt(2)
SX = r * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
SY = r * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
SZ = np.diag([1, 0, -1]).astype(complex)
ONE = np.eye(3)


def hamiltonian(b, theta, phi, D, E):
    zeeman = b * (np.sin(theta) * (np.cos(phi) * SX + np.sin(phi) * SY)
                  + np.cos(theta) * SZ)
    return D * (SZ @ SZ - 2 * ONE / 3) + E * (SX @ SX - SY @ SY) + zeeman


def gaps(b, theta, phi, D, E):
    levels = np.linalg.eigvalsh(hamiltonian(b, theta, phi, D, E))
    return levels[1:] - levels[0]


def field_squared(n1, n2, D, E):
    return (n1**2 + n2**2 - n1 * n2 - D**2) / 3 - E**2


def sin_cos_squared(n1, n2, D):
    scale = 27 * D * field_squared(n1, n2, D, 0.0)
    s2 = (n1 + n2 - 2*D) * (2*D + 2*n1 - n2) * (2*D + 2*n2 - n1) / scale
    c2 = (D + n1 + n2) * (D + n2 - 2*n1) * (2*n2 - n1 - D) / scale
    return s2, c2


def polar_degrees(n1, n2, D):
    s2, c2 = sin_cos_squared(n1, n2, D)
    assert s2 >= 0 and c2 >= 0
    return np.degrees(np.arctan2(np.sqrt(s2), np.sqrt(c2)))


def numerical_inversion(n1, n2, phi, D, E):
    """Find b and theta by solving the eigenvalue problem, no formula used."""
    def mismatch(x):
        return gaps(100 * x[0], x[1], phi, D, E) - np.array([n1, n2])
    sol = root(mismatch, [2.5, 0.7], tol=1e-12)
    assert np.max(np.abs(mismatch(sol.x))) < 1e-6
    return 100 * sol.x[0], sol.x[1]


# --- symbolic test of the characteristic polynomial from the spin matrices
lam, Ds, Es, bs, th, ph = sp.symbols("lam D E b theta phi", real=True)
q = 1 / sp.sqrt(2)
sx = q * sp.Matrix([[0, 1, 0], [1, 0, 1], [0, 1, 0]])
sy = q * sp.Matrix([[0, -sp.I, 0], [sp.I, 0, -sp.I], [0, sp.I, 0]])
sz = sp.diag(1, 0, -1)
bx, by, bz = sp.symbols("bx by bz", real=True)
hs = (Ds * (sz**2 - sp.Rational(2, 3) * sp.eye(3)) + Es * (sx**2 - sy**2)
      + bx * sx + by * sy + bz * sz)
poly = sp.expand((lam * sp.eye(3) - hs).det())
b2 = bx**2 + by**2 + bz**2
det_formula = (-2 * Ds**3 / 27 + 2 * Ds * Es**2 / 3
               + Ds * (bz**2 - b2 / 3) + Es * (bx**2 - by**2))
claimed = lam**3 - (Ds**2 / 3 + Es**2 + b2) * lam - det_formula
assert sp.expand(poly - claimed) == 0
poly0 = poly.subs(Es, 0)
assert sp.expand(poly0.subs(lam, -2 * Ds / 3) - Ds * (bx**2 + by**2)) == 0
assert sp.expand(poly0.subs(lam, Ds / 3) + Ds * bz**2) == 0

# --- random fields: formulas against diagonalization
rng = np.random.default_rng(4)
worst_b = worst_s = worst_c = 0.0
for _ in range(400):
    D = rng.uniform(1000, 4000)
    E = rng.uniform(0, 100)
    b = rng.uniform(50, 6000)
    theta, phi = rng.uniform(0, np.pi), rng.uniform(0, 2 * np.pi)
    n1, n2 = gaps(b, theta, phi, D, E)
    worst_b = max(worst_b, abs(np.sqrt(field_squared(n1, n2, D, E)) / b - 1))
    n1, n2 = gaps(b, theta, phi, D, 0.0)
    s2, c2 = sin_cos_squared(n1, n2, D)
    worst_s = max(worst_s, abs(s2 - np.sin(theta)**2))
    worst_c = max(worst_c, abs(c2 - np.cos(theta)**2))
    slack = 1e-8 * (D + b)
    assert n1 + n2 >= 2 * D - slack
    assert 2 * n1 - n2 <= D + slack and 2 * n2 - n1 >= D - slack
assert worst_b < 1e-8 and worst_s < 1e-7 and worst_c < 1e-7

# --- what the spectrum cannot tell: sign of B; azimuth when E = 0
assert np.allclose(gaps(300, 0.6, 0.3, 2870, 5),
                   gaps(300, np.pi - 0.6, 0.3 + np.pi, 2870, 5), atol=1e-8)
assert np.allclose(gaps(300, 0.6, 0.3, 2870, 0),
                   gaps(300, 0.6, 1.4, 2870, 0), atol=1e-8)
assert np.max(np.abs(gaps(300, 0.6, 0.0, 2870, 5)
                     - gaps(300, 0.6, np.pi / 2, 2870, 5))) > 0.1

# --- worked example
D, E, g = 2870.0, 5.0, 2.003
n1, n2 = 2700.0, 3080.0
gamma = g * const.physical_constants["Bohr magneton"][0] / const.h * 1e-9
quad = n1**2 + n2**2 - n1 * n2
b2_E, b2_0 = field_squared(n1, n2, D, E), field_squared(n1, n2, D, 0.0)
b_E, b_0 = np.sqrt(b2_E), np.sqrt(b2_0)
s2, c2 = sin_cos_squared(n1, n2, D)
angle = polar_degrees(n1, n2, D)
theta0 = np.radians(angle)
b_num, theta_num = numerical_inversion(n1, n2, 0.0, D, 0.0)
assert abs(b_num - b_0) < 1e-4 and abs(theta_num - theta0) < 1e-6
back = gaps(b_0, theta0, 0.8, D, 0.0)
assert np.allclose(back, [n1, n2], atol=1e-6)
half_split = (n2 - n1) / 2 / gamma
axial = b_0 * np.cos(theta0) / gamma
assert abs(half_split / axial - 1) < 0.01

# --- angle interval when E is present and the azimuth is unknown
det_lines = -(n1 + n2) * (2*n1 - n2) * (2*n2 - n1) / 27
K = D / 3 + (det_lines + 2 * D**3 / 27 - 2 * D * E**2 / 3) / b2_E
angles_E = []
for phi, c2phi in ((0.0, 1.0), (np.pi / 2, -1.0)):
    cos2 = (K - E * c2phi) / (D - E * c2phi)
    th_formula = np.arccos(np.sqrt(cos2))
    b_fit, th_fit = numerical_inversion(n1, n2, phi, D, E)
    assert abs(b_fit - b_E) < 1e-4 and abs(th_fit - th_formula) < 1e-6
    angles_E.append(np.degrees(th_formula))

# --- sensitivities, tested by numerical inversion of shifted inputs
k1, k2, kD = (2*n1 - n2) / (6*b_0), (2*n2 - n1) / (6*b_0), -D / (3*b_0)
step = 0.1


def slope(d1, d2, dD):
    up = numerical_inversion(n1 + d1, n2 + d2, 0.0, D + dD, 0.0)[0]
    down = numerical_inversion(n1 - d1, n2 - d2, 0.0, D - dD, 0.0)[0]
    return (up - down) / (2 * step)


assert abs(slope(step, 0, 0) - k1) < 1e-3
assert abs(slope(0, step, 0) - k2) < 1e-3
assert abs(slope(0, 0, step) - kD) < 1e-3
read_B = read_angle = 0.0
for e1 in (-step, step):
    for e2 in (-step, step):
        bb = np.sqrt(field_squared(n1 + e1, n2 + e2, D, 0.0))
        read_B = max(read_B, abs(bb - b_0) / gamma)
        read_angle = max(read_angle,
                         abs(polar_degrees(n1 + e1, n2 + e2, D) - angle))

# --- temperature: D drifts, the user keeps the old D (rough typical slope)
dD_dT, warming = -0.074, 10.0
drift = dD_dT * warming
hot1, hot2 = gaps(b_0, theta0, 0.0, D + drift, 0.0)
hot_B = np.sqrt(field_squared(hot1, hot2, D, 0.0)) / gamma
hot_angle = polar_degrees(hot1, hot2, D) if hot1 + hot2 > 2 * D else np.nan
assert hot_B < b_0 / gamma     # warming lowers D and imitates a weaker field

# --- false fields at B = 0
z1, z2 = gaps(0.0, 0.0, 0.0, D, E)
false_E = np.sqrt(field_squared(z1, z2, D, 0.0)) / gamma
assert abs(false_E * gamma - E) < 1e-6
z1, z2 = gaps(0.0, 0.0, 0.0, D, 0.0)
false_D = np.sqrt(field_squared(z1, z2, D - step, 0.0)) / gamma

# --- nitrogen-14 coupling (rough typical values), mean energies of level groups
A_par, A_perp, P = -2.1, -2.7, -5.0
full = (np.kron(hamiltonian(b_0, theta0, 0.0, D, 0.0), ONE)
        + A_par * np.kron(SZ, SZ)
        + A_perp * (np.kron(SX, SX) + np.kron(SY, SY))
        + P * np.kron(ONE, SZ @ SZ - 2 * ONE / 3))
groups = np.linalg.eigvalsh(full).reshape(3, 3)
assert groups[1].min() - groups[0].max() > 1000
assert groups[2].min() - groups[1].max() > 100
centres = groups.mean(axis=1)
h1, h2 = centres[1:] - centres[0]
hyper_B = np.sqrt(field_squared(h1, h2, D, 0.0)) / gamma - b_0 / gamma
assert abs(hyper_B) < read_B


# --- share of m_s = 0 in the lowest level
def share_zero(b):
    vec = np.linalg.eigh(hamiltonian(b, theta0, 0.0, D, 0.0))[1][:, 0]
    return abs(vec[1])**2


strong = 100.0
share_here, share_strong = share_zero(b_0), share_zero(strong * gamma)
assert share_strong < share_here

# --- aligned field beyond the level crossing: signed versus unsigned line
B_cross, B_high = D / gamma, 120.0
diag = np.real(np.diag(hamiltonian(B_high * gamma, 0.0, 0.0, D, 0.0)))
low_line, high_line = diag[2] - diag[1], diag[0] - diag[1]
assert low_line < 0
signed_B = np.sqrt(field_squared(low_line, high_line, D, 0.0)) / gamma
unsigned_B = np.sqrt(field_squared(-low_line, high_line, D, 0.0)) / gamma
assert abs(signed_B - B_high) < 1e-6 and abs(unsigned_B - B_high) > 1

g_error = 0.001
g_shift = b_0 / gamma * (g / (g + g_error) - 1)

print(f"D = {D:.1f} MHz, E = {E:.1f} MHz, g = {g:.3f}")
print(f"lines n1, n2 = {n1:.1f}, {n2:.1f} MHz")
print(f"gamma = {gamma:.4f} MHz/mT")
print(f"n1^2+n2^2-n1*n2 = {quad:.0f} MHz^2")
print(f"D^2 = {D**2:.0f} MHz^2")
print(f"b^2 with E: {b2_E:.1f} MHz^2; with E=0: {b2_0:.1f} MHz^2")
print(f"b with E: {b_E:.3f} MHz; with E=0: {b_0:.3f} MHz")
print(f"B with E: {b_E/gamma:.4f} mT; with E=0: {b_0/gamma:.4f} mT")
print(f"B with E, converted: {b_E/gamma*10:.2f} gauss")
print(f"sin^2 factors: {n1+n2-2*D:.0f}, {2*D+2*n1-n2:.0f}, "
      f"{2*D+2*n2-n1:.0f} MHz")
print(f"cos^2 factors: {D+n1+n2:.0f}, {D+n2-2*n1:.0f}, "
      f"{2*n2-n1-D:.0f} MHz")
print(f"27*D*b^2 (E=0) = {27*D*b2_0:.5e} MHz^3")
print(f"sin^2 = {s2:.5f}, cos^2 = {c2:.5f}, sum = {s2+c2:.5f}")
print(f"polar angle (E=0) = {angle:.3f} deg = {theta0:.4f} rad")
print(f"numerical inversion: b = {b_num:.3f} MHz, "
      f"angle = {np.degrees(theta_num):.3f} deg")
print(f"lines recomputed: {back[0]:.4f}, {back[1]:.4f} MHz")
print(f"half splitting/gamma = {half_split:.4f} mT; "
      f"B cos(theta) = {axial:.4f} mT")
print(f"K for E=5 MHz = {K:.3f} MHz")
print(f"angle with E: phi=0: {angles_E[0]:.3f} deg; "
      f"phi=90 deg: {angles_E[1]:.3f} deg")
print(f"db/dn1 = {k1:.3f}, db/dn2 = {k2:.3f}, db/dD = {kD:.3f}")
print(f"line errors {step:.1f} MHz, worst: {read_B:.4f} mT, "
      f"{read_angle:.3f} deg")
print(f"rough dD/dT = {dD_dT*1000:.0f} kHz/K; warming {warming:.0f} K: "
      f"D shift {drift:.2f} MHz")
print(f"old D kept after warming: B = {hot_B:.4f} mT, "
      f"angle = {hot_angle:.3f} deg")
print(f"g larger by {g_error:.3f}: B changes by {g_shift:.4f} mT")
print(f"B=0, E ignored: false field {false_E:.4f} mT")
print(f"B=0, D taken {step:.1f} MHz too low: false field {false_D:.4f} mT")
print(f"rough 14N: A_par {A_par:.1f}, A_perp {A_perp:.1f}, P {P:.1f} MHz")
print(f"14N shifts of gaps between mean level energies: {(h1-n1)*1000:.2f}, "
      f"{(h2-n2)*1000:.2f} kHz")
print(f"14N change of B inferred from these gaps: {hyper_B*1000:.3f} uT")
print(f"one hyperfine step |A_par|/gamma = {abs(A_par)/gamma:.4f} mT")
print(f"m_s=0 share of lowest level, example: {share_here:.5f}")
print(f"m_s=0 share at {strong:.0f} mT, same angle: {share_strong:.4f}")
print(f"aligned level crossing at {B_cross:.2f} mT")
print(f"aligned {B_high:.0f} mT, lines from m_s=0: {low_line:.1f}, "
      f"{high_line:.1f} MHz")
print(f"B from signed lines {signed_B:.2f} mT; "
      f"from unsigned {unsigned_B:.2f} mT")
print(f"random tests, worst: b relative {worst_b:.1e}, "
      f"sin^2 {worst_s:.1e}, cos^2 {worst_c:.1e}")
print("no test failed")
```

Running it gives:

```
D = 2870.0 MHz, E = 5.0 MHz, g = 2.003
lines n1, n2 = 2700.0, 3080.0 MHz
gamma = 28.0345 MHz/mT
n1^2+n2^2-n1*n2 = 8460400 MHz^2
D^2 = 8236900 MHz^2
b^2 with E: 74475.0 MHz^2; with E=0: 74500.0 MHz^2
b with E: 272.901 MHz; with E=0: 272.947 MHz
B with E: 9.7345 mT; with E=0: 9.7361 mT
B with E, converted: 97.34 gauss
sin^2 factors: 40, 8060, 9200 MHz
cos^2 factors: 8650, 550, 590 MHz
27*D*b^2 (E=0) = 5.77300e+09 MHz^3
sin^2 = 0.51378, cos^2 = 0.48622, sum = 1.00000
polar angle (E=0) = 45.790 deg = 0.7992 rad
numerical inversion: b = 272.947 MHz, angle = 45.790 deg
lines recomputed: 2700.0000, 3080.0000 MHz
half splitting/gamma = 6.7774 mT; B cos(theta) = 6.7889 mT
K for E=5 MHz = 1394.944 MHz
angle with E: phi=0: 45.851 deg; phi=90 deg: 45.749 deg
db/dn1 = 1.417, db/dn2 = 2.113, db/dD = -3.505
line errors 0.1 MHz, worst: 0.0126 mT, 0.072 deg
rough dD/dT = -74 kHz/K; warming 10 K: D shift -0.74 MHz
old D kept after warming: B = 9.6432 mT, angle = 45.253 deg
g larger by 0.001: B changes by -0.0049 mT
B=0, E ignored: false field 0.1784 mT
B=0, D taken 0.1 MHz too low: false field 0.4934 mT
rough 14N: A_par -2.1, A_perp -2.7, P -5.0 MHz
14N shifts of gaps between mean level energies: 5.00, 5.03 kHz
14N change of B inferred from these gaps: 0.632 uT
one hyperfine step |A_par|/gamma = 0.0749 mT
m_s=0 share of lowest level, example: 0.99536
m_s=0 share at 100 mT, same angle: 0.6751
aligned level crossing at 102.37 mT
aligned 120 mT, lines from m_s=0: -494.1, 6234.1 MHz
B from signed lines 120.00 mT; from unsigned 108.57 mT
random tests, worst: b relative 2.2e-13, sin^2 2.7e-13, cos^2 2.4e-13
no test failed
```
